# The recoupling coefficient as a closed cubic graph

**At "N angular momenta": the premises.** Take $N\ge2$ mutually commuting angular momenta of fixed quantum numbers $j_1,\dots,j_N$, with $\hbar=1$. The product states $|m_1\dots m_N\rangle$ are orthonormal, and their factors stay in this order throughout. Multiplets follow the Condon–Shortley convention,

$$J_+|JM\rangle=n_{JM}|J,M+1\rangle,\qquad J_-|J,M+1\rangle=n_{JM}|JM\rangle,\tag{1}$$

with $n_{JM}=\sqrt{J(J+1)-M(M+1)}$. The Clebsch–Gordan coefficients $C^{c}_{ab}=\langle a\,m_a,b\,m_b|c\,m_c\rangle$ are real, form an orthogonal matrix, and vanish unless $m_a+m_b=m_c$. They combine two multiplets obeying (1) into multiplets that again obey (1). Every coupled triple $(a,b,c)$ is taken to satisfy the triangle rule, with $a+b+c$ an integer.

Write $\hat a=\sqrt{2a+1}$ and $w_a=(-1)^{a-m_a}$. Abbreviate a 3j symbol by its three momenta, with a bar on each one whose projection enters with a minus sign:

$$[a\,b\,\bar c]=\begin{pmatrix}a&b&c\\ m_a&m_b&-m_c\end{pmatrix},\qquad C^{c}_{ab}=(-1)^{a-b+m_c}\,\hat c\,[a\,b\,\bar c].\tag{2}$$

We use the known symmetries of the 3j symbol. It is unchanged by a cyclic permutation of its columns. It gains the factor $(-1)^{a+b+c}$ when two columns are exchanged, and also when all three projections are reversed.

**At "a binary coupling tree": what is counted.** A node joins a first daughter $a$ and a second daughter $b$ into a parent $c$. Each node reduces the number of uncoupled momenta by one, so passing from the $N$ leaves $j_i$ to the root $J$ takes $N-1$ nodes. One of the $N-1$ parents is the root, and the other $N-2$ are the intermediate momenta. With leaves and root included, a tree has $2N-1$ lines.

Let $T$ denote a tree together with the values of its intermediate momenta. Its state is

$$|T;JM\rangle=\sum_{m}\ \prod_{\text{nodes of }T}C^{c}_{ab}\ |m_1\dots m_N\rangle,\tag{3}$$

where the sum covers the projections of the leaves and of the intermediate lines. Each node performs an orthogonal change of basis. The states of one tree, taken over all allowed intermediate values and all $J,M$, therefore form an orthonormal basis of the product space. By induction over the nodes they obey (1).

**At "(2N−3)!! trees up to node phases".** Exchange the two daughters of one node. By (2) and the column symmetry, the coefficient changes by $(-1)^{2(b-a)+(a+b+c)}$. Since $4b$ is even and $a+b-c$ is an integer, this means

$$C^{c}_{ba}=(-1)^{a+b-c}\,C^{c}_{ab}.$$

The factor contains no projection, so it multiplies the whole state (3). This sign is the node phase. Trees related by such exchanges give the same basis up to signs and are counted once.

Let $t_N$ be the number of the remaining trees with labelled leaves, without regard to the values of the intermediate momenta. A tree with $N-1$ leaves has $2N-3$ lines. Placing a new node on any of them, the root line included, and attaching leaf $N$ there gives a tree with $N$ leaves. Deleting leaf $N$ with its node recovers both the smaller tree and the chosen line, so each tree arises once. With $t_2=1$,

$$t_N=(2N-3)\,t_{N-1}=(2N-3)!!\,.\tag{4}$$

Thus $t_3=3$, and four, five and six momenta have 15, 105 and 945 trees.

**At "diagonal in J and independent of M".** The total $\mathbf J=\sum_i\mathbf j_i$ is the same operator for any two trees $T$ and $T'$. Their states are eigenstates of the Hermitian operators $\mathbf J^2$ and $J_z$, so the overlap vanishes unless $J'=J$ and $M'=M$.

Call the surviving overlap $R(M)$, and evaluate $\langle T';J,M+1|J_+|T;JM\rangle$ in two ways. Acting to the right, (1) gives $n_{JM}R(M+1)$. Acting to the left with $J_+^\dagger=J_-$, it gives $n_{JM}R(M)$. Since $n_{JM}\ne0$ for $-J\le M<J$, neighbouring values of $R(M)$ are equal. Hence

$$\langle T';J'M'|T;JM\rangle=\delta_{JJ'}\,\delta_{MM'}\,R.\tag{5}$$

The recoupling coefficient $R$ is real by (3). At fixed $J$ these coefficients connect two orthonormal bases, so they form an orthogonal matrix.

**At "closed": what happens to the root line.** Insert (3) for both trees. Orthonormality of the product states equates the leaf projections of $T$ with those of $T'$, which joins the trees leaf to leaf. The projection $M$ is still unsummed. By (5), $R$ equals its own average over $M$:

$$R=\frac1{2J+1}\sum_{\text{all }m}\ \prod_{T}C^{c}_{ab}\ \prod_{T'}C^{c}_{ab}.\tag{6}$$

The sum now includes $M$, which joins root to root and leaves no free projection.

By (2), each node supplies the factor $\hat c$ of its parent. Each intermediate momentum is a parent once, the leaves are not parents, and $J$ is a parent once in each tree. The two root factors give $\hat J^2=2J+1$ and cancel the denominator of (6). What remains is one factor $\hat a$ for each of the $2(N-2)$ intermediate momenta.

**At "a phase": how the projections leave the exponent.** The aim is to give each line one factor $w$, with its projection entering as $+m$ at one end and $-m$ at the other. The two trees need different forms of (2).

For the nodes of $T$, split $a-b+m_c=(a-b+c)-(c-m_c)$. Both brackets are integers, so

$$C^{c}_{ab}=(-1)^{a-b+c}\,\hat c\;w_c\,[a\,b\,\bar c].\tag{7}$$

For the nodes of $T'$, reverse the three projections, which contributes $(-1)^{a+b+c}$. Then insert $1=w_aw_b(-1)^{a+b-m_c}$, valid because $m_a+m_b=m_c$. The exponents add up to

$$(a-b+m_c)+(a+b+c)+(a+b-m_c)=3a+b+c.$$

Subtracting the even number $4a$ leaves

$$C^{c}_{ab}=(-1)^{b-a+c}\,\hat c\;w_aw_b\,[\bar a\,\bar b\,c].\tag{8}$$

Now follow each kind of line through (7) and (8):

| Line | End with $+m$ | End with $-m$ | Source of $w$ |
|---|---|---|---|
| leaf | daughter in $T$ | daughter in $T'$ | (8) |
| intermediate of $T$ | daughter in $T$ | parent in $T$ | (7) |
| intermediate of $T'$ | parent in $T'$ | daughter in $T'$ | (8) |
| root | parent in $T'$ | parent in $T$ | (7) |

Every line has two ends of opposite sign and one factor $w$. The remaining signs contain no projection and can be taken outside the sum.

**At "cubic graph": the definition and the result.** Let a node stand for a 3j symbol with its three lines in a stated cyclic order. Let a line $\ell$ stand for a sum over $m_\ell$ with weight $w_\ell$, and let its arrow run from the unbarred end to the barred end. The value of the joined trees is then

$$G=\sum_{\text{all }m}\ \prod_{\text{lines}}w_\ell\ \prod_{T}[a\,b\,\bar c]\ \prod_{T'}[\bar a\,\bar b\,c].\tag{9}$$

Substituting (7) and (8) in (6), and using (5), gives

$$\boxed{\ \langle T';J'M'|T;JM\rangle=\delta_{JJ'}\,\delta_{MM'}\,(-1)^{\Phi}\Bigg(\prod_{\text{intermediate }x}\sqrt{2x+1}\Bigg)\,G\ }\tag{10}$$

where $x$ runs over the intermediate momenta of both trees, and the integer $\Phi$ is a sum over their nodes:

$$\Phi=\sum_{T}(a-b+c)+\sum_{T'}(b-a+c).$$

The graph has $2(N-1)$ nodes. Its lines are $N$ leaves, $2(N-2)$ intermediate lines and one root, in total $3(N-1)$. Three lines meet at each node, which is the meaning of cubic. Under the opening premises, (10) holds for any two trees on the same leaves and for integer and half-integer momenta alike.

**At "arrows and node orders": why they must be stated.** Reversing the arrow of line $\ell$ amounts to renaming $m_\ell\to-m_\ell$. This turns $w_\ell$ into $(-1)^{\ell+m_\ell}=(-1)^{2\ell}w_\ell$, so $G$ gains the factor $(-1)^{2\ell}$. Reversing the cyclic order at a node multiplies $G$ by $(-1)^{a+b+c}$. A graph without these marks therefore fixes $R$ up to a sign, and the $\Phi$ above belongs to the marks of (9).

**At "three momenta give a 6j symbol".** Let $T$ couple $j_1,j_2$ to $e$, and then $e,j_3$ to $J$. Let $T'$ couple $j_2,j_3$ to $f$, and then $j_1,f$ to $J$. The graph has four nodes and six lines. Each pair of nodes shares one line, so it is a tetrahedron:

$$G=\sum_{\text{all }m}\prod_\ell w_\ell\ [j_1\,j_2\,\bar e]\,[e\,j_3\,\bar J]\,[\bar j_2\,\bar j_3\,f]\,[\bar j_1\,\bar f\,J].\tag{11}$$

The four node terms add up to $\Phi=2(e+f+J-j_2)$. This is even, because $e+f+J-j_2=(j_1+f+J)+(e-j_1-j_2)$ is a sum of two integers.

The 6j symbol is defined as the same tetrahedron with other marks:

$$\begin{Bmatrix}j_1&j_2&e\\ j_3&J&f\end{Bmatrix}=\sum_{\text{all }m}\prod_\ell w_\ell\ [\bar j_1\,\bar j_2\,\bar e]\,[\bar j_3\,J\,e]\,[j_3\,j_2\,\bar f]\,[j_1\,\bar J\,f].\tag{12}$$

Put $\sigma=j_1+j_2+j_3+J$, an integer. Between (11) and (12) the arrows of $j_1,j_2,j_3,J$ and $f$ are reversed, giving $(-1)^{2\sigma+2f}$. The cyclic orders of the last two nodes are reversed as well, giving $(-1)^{\sigma+2f}$. The product is $(-1)^\sigma$, so

$$G=(-1)^{\sigma}\begin{Bmatrix}j_1&j_2&e\\ j_3&J&f\end{Bmatrix},\qquad R=\hat e\,\hat f\,G.\tag{13}$$

**At "the spin functions of Li 1s2s2p": a numerical illustration.** Take three orthonormal spatial orbitals 1s, 2s and 2p, the last with a fixed orbital projection, and put one electron in each. Antisymmetry is built in through the eight orthonormal determinants

$$|m_1m_2m_3\rangle=d^\dagger_{1s,m_1}\,d^\dagger_{2s,m_2}\,d^\dagger_{2p,m_3}|0\rangle,$$

where $d^\dagger$ creates an electron with the given orbital and spin projection. The spin operator of one orbital is bilinear in that orbital's fermion operators, so it commutes with the operators of the other two. The premises therefore hold with $j_1=j_2=j_3=\tfrac12$, the labels referring to orbitals. Here $J$ is the total spin $S$, $e$ is the spin of the 1s2s pair, and $f$ is the spin of the 2s2p pair.

The triangle rule allows two doublets and one quartet in each tree. Equation (13) gives:

| $S$ | $e$ | $f$ | $G$ | $\hat e\hat f$ | $R$ |
|---|---|---|---|---|---|
| 1/2 | 0 | 0 | -0.5000 | 1 | -0.5000 |
| 1/2 | 0 | 1 | 0.5000 | $\sqrt3$ | 0.8660 |
| 1/2 | 1 | 0 | 0.5000 | $\sqrt3$ | 0.8660 |
| 1/2 | 1 | 1 | 0.1667 | 3 | 0.5000 |
| 3/2 | 1 | 1 | 0.3333 | 3 | 1.0000 |

The signs can be checked without the graph. For $S=M=\tfrac12$, equation (3) gives

$$|e=0\rangle=\frac{|{\uparrow\downarrow\uparrow}\rangle-|{\downarrow\uparrow\uparrow}\rangle}{\sqrt2},\qquad |e=1\rangle=\frac{2|{\uparrow\uparrow\downarrow}\rangle-|{\uparrow\downarrow\uparrow}\rangle-|{\downarrow\uparrow\uparrow}\rangle}{\sqrt6},$$

$$|f=0\rangle=\frac{|{\uparrow\uparrow\downarrow}\rangle-|{\uparrow\downarrow\uparrow}\rangle}{\sqrt2},\qquad |f=1\rangle=\frac{|{\uparrow\uparrow\downarrow}\rangle+|{\uparrow\downarrow\uparrow}\rangle-2|{\downarrow\uparrow\uparrow}\rangle}{\sqrt6}.$$

Their four scalar products $\langle f|e\rangle$ reproduce the doublet rows. For $S=M=\tfrac32$ both trees give $|{\uparrow\uparrow\uparrow}\rangle$, which reproduces the last row.

The squares $R^2$ are the probabilities of $f$ in a state of given $e$. In the doublet whose 1s and 2s spins form a triplet, the 2s2p pair is a singlet with probability 0.75 and a triplet with probability 0.25, for either value of $M$.